# Spin exchange between two doublet-S atoms

A doublet-S atom has zero electronic orbital angular momentum and an electronic spin of 1/2. Two such atoms that approach with opposite spins can separate with both spins reversed. This process is called spin exchange. Its cross section $\sigma_{\rm ex}$ is the number of such events per unit time on one target atom, divided by the incident flux. We derive it from two ordinary potential-scattering problems, find its limits for one and for many partial waves, and apply it to a gas of identical atoms.

## Premises and conventions

1. Each atom has electronic spin 1/2 and nuclear spin $I$. The relative motion is nonrelativistic, with reduced mass $\mu$, wave number $k$, speed $v=\hbar k/\mu$ and collision energy $E=\hbar^2k^2/2\mu$.
2. The interaction is a real central potential that depends on the total electronic spin $S$. It is $V_s(r)$ for $S=0$, the singlet, and $V_t(r)$ for $S=1$, the triplet. Both potentials vanish beyond a finite distance, and neither acts on the nuclear spins.
3. Hyperfine and Zeeman energies are set to zero. This is the limit of splittings that are small against the collision energy and against $\hbar$ divided by the collision time. All spin states of the separated atoms then have the same energy, so $k$ is the same before and after the collision.
4. The atoms are distinguishable until the section on identical atoms.

Spins are measured in units of $\hbar$. In $|{\uparrow\downarrow}\rangle$ the first arrow belongs to atom 1 and the second to atom 2. The vector $\mathbf r$ points from atom 2 to atom 1, and $\theta$ is the scattering angle in the centre-of-mass frame. A scattering amplitude $f$ is defined by the wave at large distance,

$$\psi\to e^{ikz}+f(\theta)\,\frac{e^{ikr}}{r}.$$

## Step 1: Separate singlet and triplet

The two electronic spins have four states. Three form the triplet,

$$|{\uparrow\uparrow}\rangle,\qquad \frac{|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle}{\sqrt2},\qquad |{\downarrow\downarrow}\rangle,$$

and the fourth is the singlet, $(|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle)/\sqrt2$.

Let $X$ be the operator that swaps the two electronic spins, so that $X|{\uparrow\downarrow}\rangle=|{\downarrow\uparrow}\rangle$ and $X^2=1$. It leaves each triplet state unchanged and reverses the sign of the singlet. The operators that pick out the triplet and singlet parts of any state, called projectors, are therefore

$$Q_t=\frac{1+X}{2},\qquad Q_s=\frac{1-X}{2}. \tag{1}$$

Premise 2 now reads

$$V=V_sQ_s+V_tQ_t=\frac{V_t+V_s}{2}+\frac{V_t-V_s}{2}\,X.$$

The second term swaps the spins, and its strength is half the difference of the two potentials.

By premise 3 the Hamiltonian consists of this potential and the kinetic energy, which does not act on spin. It therefore commutes with $Q_s$ and $Q_t$. The singlet part of a wave scatters from $V_s$, the triplet part scatters from $V_t$, and neither feeds the other.

## Step 2: Find the exchange amplitude

Let $\psi_s$ and $\psi_t$ be the scattering solutions of a spinless particle in $V_s$ and $V_t$, with amplitudes $f_s$ and $f_t$. For an incident spin state $\chi$, the combination

$$\Psi=\psi_s\,Q_s\chi+\psi_t\,Q_t\chi$$

solves the Schrödinger equation, because each term does. Since $Q_s+Q_t=1$, its form at large distance is

$$\Psi\to e^{ikz}\chi+\frac{e^{ikr}}{r}\,\hat f(\theta)\chi,\qquad \hat f=f_sQ_s+f_tQ_t.$$

The amplitude has become an operator on the spins. Inserting (1) splits it into a direct part and an exchange part:

$$\hat f=f_{\rm d}+f_{\rm ex}X,\qquad f_{\rm d}=\frac{f_t+f_s}{2},\qquad f_{\rm ex}=\frac{f_t-f_s}{2}. \tag{2}$$

For opposite incident spins this gives

$$\hat f\,|{\uparrow\downarrow}\rangle=f_{\rm d}\,|{\uparrow\downarrow}\rangle+f_{\rm ex}\,|{\downarrow\uparrow}\rangle.$$

The two final states are orthogonal, so their fluxes add without interference. The exchanged state carries a radial flux $v|f_{\rm ex}|^2/r^2$ through the area $r^2d\Omega$, where $d\Omega$ is the element of solid angle. The incident flux is $v$, with the same speed by premise 3. Dividing and integrating over directions yields

$$\sigma_{\rm ex}=\int|f_{\rm ex}|^2\,d\Omega=\frac14\int|f_t-f_s|^2\,d\Omega. \tag{3}$$

The amplitudes are subtracted before they are squared. Spin exchange is thus an interference between singlet and triplet scattering, and it vanishes when the two amplitudes agree, however large each one is.

## Step 3: Sum over partial waves

A central potential conserves the orbital angular momentum $l$ of the relative motion. For each potential, $j=s$ or $t$, the radial function $u$ obeys

$$u''+\left[k^2-\frac{l(l+1)}{r^2}-\frac{2\mu V_j(r)}{\hbar^2}\right]u=0,\qquad u(0)=0.$$

At large $r$ the solution is proportional to $\sin(kr-l\pi/2+\delta_l^j)$. This defines the phase shift $\delta_l^j$, which is real because the potential is real. The partial-wave expansion for a central potential of finite range is

$$f_j(\theta)=\frac{1}{2ik}\sum_{l=0}^\infty(2l+1)\left(e^{2i\delta_l^j}-1\right)P_l(\cos\theta),$$

where $P_l$ is the Legendre polynomial of degree $l$.

In the difference $f_t-f_s$ the terms $-1$ cancel. Write $\Delta_l=\delta_l^t-\delta_l^s$ and factor out the common phase:

$$e^{2i\delta_l^t}-e^{2i\delta_l^s}=2i\,e^{i(\delta_l^t+\delta_l^s)}\sin\Delta_l.$$

The exchange amplitude in (2) becomes

$$f_{\rm ex}=\frac{1}{2k}\sum_{l=0}^\infty(2l+1)\,e^{i(\delta_l^t+\delta_l^s)}\sin\Delta_l\;P_l(\cos\theta). \tag{4}$$

Insert this into (3). The Legendre polynomials are orthogonal: $\int P_lP_{l'}\,d\Omega$ is zero for $l\ne l'$ and $4\pi/(2l+1)$ for $l=l'$. The cross terms drop out, each phase factor has modulus one, and each remaining term is $(2l+1)^2\sin^2\Delta_l/4k^2$ times $4\pi/(2l+1)$. The result is

$$\boxed{\;\sigma_{\rm ex}=\frac{\pi}{k^2}\sum_{l=0}^\infty(2l+1)\sin^2\!\left(\delta_l^t-\delta_l^s\right)\;} \tag{5}$$

Each term is an area times a probability. Assign to angular momentum $\hbar l=\mu vb$ the impact parameter $b=l/k$. The ring between $l/k$ and $(l+1)/k$ then has the area $\pi(2l+1)/k^2$. In that partial wave the collision turns the spin state into

$$\left(e^{2i\delta_l^s}Q_s+e^{2i\delta_l^t}Q_t\right)|{\uparrow\downarrow}\rangle=e^{i(\delta_l^t+\delta_l^s)}\left(\cos\Delta_l\,|{\uparrow\downarrow}\rangle+i\sin\Delta_l\,|{\downarrow\uparrow}\rangle\right),$$

so $\sin^2\Delta_l$ is the probability of exchange.

## Step 4: Take the two limits

### Slow collisions

Let $k\to0$ with the spin states kept degenerate, as premise 3 requires. Suppose also that neither potential has a bound state or resonance at zero energy. Wigner's threshold law for finite-range potentials then states that $\tan\delta_l^j$ is of order $k^{2l+1}$. Term $l$ of (5) is of order $k^{4l}$, so the terms with $l\ge1$ vanish in the limit and the s wave, $l=0$, remains.

Define the scattering lengths by

$$a_j=-\lim_{k\to0}\frac{\tan\delta_0^j}{k},$$

so that $f_j\to-a_j$. The subtraction formula for the sine gives

$$\sin^2\Delta_0=\frac{(\tan\delta_0^t-\tan\delta_0^s)^2}{(1+\tan^2\delta_0^t)(1+\tan^2\delta_0^s)}.$$

The numerator divided by $k^2$ tends to $(a_t-a_s)^2$, and the denominator tends to one. Hence

$$\sigma_{\rm ex}\to\pi(a_t-a_s)^2. \tag{6}$$

For work at finite energy we define the zero-range model, in which $\tan\delta_0^j=-ka_j$ at every $k$ and all other phase shifts are zero. The same identity gives

$$\sigma_{\rm ex}=\frac{\pi(a_t-a_s)^2}{(1+k^2a_t^2)(1+k^2a_s^2)}. \tag{7}$$

### Many partial waves with random phases

The random-phase model rests on two premises. For $l=0,\dots,L-1$ the differences $\Delta_l$ are independent and uniformly distributed modulo $\pi$. For $l\ge L$ they are zero. The model's parameter is the cutoff impact parameter $b_0=L/k$.

The mean of $\sin^2\Delta_l$ over a period is 1/2, and the first $L$ odd numbers add up to $L^2$. The mean of (5) is therefore

$$\overline{\sigma}_{\rm ex}=\frac{\pi}{k^2}\,\frac{L^2}{2}=\frac{\pi b_0^2}{2}. \tag{8}$$

On average, half of the collisions inside the disc of radius $b_0$ exchange the spins.

The variance of each $\sin^2\Delta_l$ is 1/8, and the squares of the first $L$ odd numbers add up to $L(4L^2-1)/3$. Variances of independent terms add, so the standard deviation of $\sigma_{\rm ex}$ divided by its mean is

$$\sqrt{\frac{4L^2-1}{6L^3}}<\sqrt{\frac{2}{3L}}.$$

The cross section thus settles on (8) as $L=kb_0$ grows.

## Step 5: Treat identical atoms

Take two identical atoms with half-integer $I$. Each has integer total spin and is a boson by the spin-statistics theorem. Interchanging the atoms reverses $\mathbf r$, swaps the electronic spins with $X$, and swaps the nuclear spins with an operator $Y$. The symmetric solution is

$$\frac{\Psi(\mathbf r)+XY\,\Psi(-\mathbf r)}{\sqrt2}.$$

It contains two opposed incident waves, each with flux $v/2$, so the total incident flux is still $v$. Its scattered amplitude is

$$\frac{1}{\sqrt2}\left[\hat f(\theta)+XY\hat f(\pi-\theta)\right]\chi. \tag{9}$$

A cross section follows by squaring the wanted components of (9) and integrating over the full sphere.

**Different nuclear projections.** Let $\chi=|{\uparrow}m;{\downarrow}m'\rangle$, with nuclear spin projections $m\ne m'$. The exchanged pair appears in (9) as $|{\downarrow}m;{\uparrow}m'\rangle$ with amplitude $f_{\rm ex}(\theta)/\sqrt2$, and as $|{\uparrow}m';{\downarrow}m\rangle$ with amplitude $f_{\rm ex}(\pi-\theta)/\sqrt2$. These states are orthogonal, and each contributes $\sigma_{\rm ex}/2$. The nuclei label the atoms, and (5) holds unchanged.

**Both atoms in the same state.** Let $\chi=\phi\otimes\phi$, where $\phi$ is a normalised spin state of one atom. Then $XY\chi=\chi$. Since $XY$ commutes with $\hat f$, the amplitude (9) reduces to $[\hat f(\theta)+\hat f(\pi-\theta)]\chi/\sqrt2$. Because $P_l(-\cos\theta)=(-1)^lP_l(\cos\theta)$, odd partial waves cancel. Even ones gain a factor $\sqrt2$ in amplitude, or 2 in cross section.

Define a loss event as a collision that leaves the pair in a spin state orthogonal to $\chi$. Let $p_s=\langle\chi|Q_s|\chi\rangle$ and $p_t=1-p_s$ be the singlet and triplet probabilities. By (1), $\langle\chi|X|\chi\rangle=p_t-p_s$. The state $X\chi$ has unit norm, so its part orthogonal to $\chi$ has the squared norm

$$1-(p_t-p_s)^2=4p_sp_t.$$

The direct amplitude in (2) leaves $\chi$ unchanged and causes no loss. Multiplying the even terms of (5) by 2 and by $4p_sp_t$ gives

$$\sigma_{\rm loss}=8p_sp_t\,\frac{\pi}{k^2}\sum_{l\ \rm even}(2l+1)\sin^2\Delta_l\;\to\;8\pi p_sp_t\,(a_t-a_s)^2, \tag{10}$$

where the arrow denotes $k\to0$. The component of $\hat f\chi$ along $\chi$ is $p_sf_s+p_tf_t$, so the elastic cross section in the same limit is

$$\sigma_{\rm el}\to8\pi\,(p_sa_s+p_ta_t)^2. \tag{11}$$

To find $p_s$, consider a one-atom state of definite total spin projection $M=m+1/2$,

$$\phi=\sqrt w\,|{\uparrow},m\rangle+\sqrt{1-w}\,|{\downarrow},m+1\rangle,\qquad 0\le w\le1.$$

In $\phi\otimes\phi$, the operator $X$ leaves the two terms with parallel electronic spins unchanged. It turns the other two into states orthogonal to $\chi$. Thus $\langle\chi|X|\chi\rangle=w^2+(1-w)^2$, and (1) gives

$$p_s=w(1-w). \tag{12}$$

A fully polarised gas, with $w=1$ or $w=0$, is pure triplet and has no exchange loss.

## Step 6: Average over a thermal gas

For a Maxwell distribution at temperature $T$, the scaled collision energy $x=E/k_BT$ has the probability density $2\sqrt{x/\pi}\,e^{-x}$. The relative speed is $v=\sqrt{2xk_BT/\mu}$. The rate coefficient, defined as the mean of $\sigma v$, is then

$$K=\bar v\int_0^\infty\sigma(E=xk_BT)\,x\,e^{-x}\,dx,\qquad \bar v=\sqrt{\frac{8k_BT}{\pi\mu}}. \tag{13}$$

A constant cross section gives $K=\sigma\bar v$. In particular, (8) with an energy-independent $b_0$ gives $K=\pi b_0^2\bar v/2$. A given atom takes part in the process at the rate $nK$, where $n$ is the number density of partners with which it forms the incident spin state for which $\sigma$ is defined.

## Numerical illustration: a model of rubidium-87

Take identical model atoms of mass 87 amu, the rounded mass of $^{87}$Rb, so that $\mu$ is half of this. Take an assumed nuclear spin $I$ = 1.5 and zero-range interactions with assumed scattering lengths $a_s$ = 90 bohr and $a_t$ = 99 bohr, where one bohr is 0.0529 nm. The model has no hyperfine splitting, by premise 3. All results below belong to this model and are not properties of real rubidium.

Prepare every atom with total spin $F=I+1/2=2$ and projection $M=1$. For $F=I+1/2$ the Clebsch–Gordan coefficients give $w=(I+1/2+M)/(2I+1)$, which here is 3/4. Equation (12) yields $p_s=3/16$ and $p_t=13/16$, so that $\sigma_{\rm loss}=(39/32)\,\sigma_{\rm ex}$ in the zero-range model.

Let the gas have a Maxwell distribution at 1.0 × 10⁻⁶ K and a density of 1.0 × 10¹² cm$^{-3}$. The mean relative speed is 2.21 cm/s. At $E=k_BT$ the product $ka_t$ is 0.0702.

To isolate the effect of the nearly equal scattering lengths, the last column repeats the calculation with an assumed $a_s$ = 20 bohr and all other inputs unchanged.

| Quantity | Equations | $a_s$ = 90 bohr | $a_s$ = 20 bohr |
|---|---|---|---|
| $\sigma_{\rm ex}$ for $k\to0$, in cm² | (6) | 7.13 × 10⁻¹⁵ | 5.49 × 10⁻¹³ |
| $\sigma_{\rm loss}$ for $k\to0$, in cm² | (10) | 8.68 × 10⁻¹⁵ | 6.69 × 10⁻¹³ |
| $\sigma_{\rm el}$ for $k\to0$, in cm² | (11) | 6.66 × 10⁻¹² | 4.99 × 10⁻¹² |
| $K_{\rm loss}$, in cm³/s | (7), (10), (13) | 1.88 × 10⁻¹⁴ | 1.46 × 10⁻¹² |
| Initial loss time $1/(nK_{\rm loss})$, in s | (13) | 53.1 | 0.684 |

For $a_s$ = 90 bohr, the energy dependence in (7) lowers $K_{\rm loss}$ to 0.982 times the value obtained from the zero-energy cross section. In the zero-energy limit there are 767 elastic collisions for each loss event, against 7.45 in the comparison case.

Moving $a_s$ from 20 to 90 bohr raises the zero-energy elastic cross section by a factor of 1.34 and lowers the loss cross section by a factor of 77.0. Elastic scattering measures the weighted mean of the two scattering lengths, whereas loss measures their difference. When $a_s$ approaches $a_t$, the singlet and triplet waves cancel in the exchange amplitude and the loss is suppressed.